\section*{Twofold Coulomb Enhancement at the Absorption Edge of a Two-Dimensional Semiconductor}

\section{What scaling fixes}

A photon of energy $\hbar\omega$ creates an electron and a hole with relative kinetic energy $E=\hbar\omega-E_g$, where $E_g$ is the edge of the two-dimensional pair continuum. The relative motion contains $\hbar$, the reduced mass $\mu$ and the attraction strength $e^2/\varepsilon$ (Gaussian units, background dielectric constant $\varepsilon$). These form one length and one energy,
\begin{equation}
a=\frac{\hbar^2\varepsilon}{\mu e^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}=\frac{e^2}{2\varepsilon a}. \label{units}
\end{equation}
The ratio $S$ of absorption with attraction to absorption without it is dimensionless, so it depends on $x=E/\mathrm{Ry}$ alone. If $S$ has a limit at $x\to0^+$, that limit is a pure number, the same for every mass and every nonzero $e^2/\varepsilon$. Weakening the attraction at fixed $E$ instead sends $x\to\infty$. The limits of zero energy and zero attraction therefore need not commute. Scaling leaves the number itself open.

\section{Theorem}

\paragraph{Assumptions.} The bands are isotropic and parabolic, the layer has zero thickness, and the attraction is the unscreened $-e^2/(\varepsilon r)$. The interband dipole $d$ does not depend on wave vector. The light is weak, the conduction band is initially empty and the valence band full. The rotating-wave approximation holds, and the linewidth $\gamma$ (half width, as an energy) tends to zero.

\paragraph{Theorem.} For $x>0$, at equal photon energy,
\begin{equation}
S(x)=\frac{2}{1+e^{-2\pi/\sqrt{x}}},\qquad \lim_{x\to0^+}S(x)=2. \label{theorem}
\end{equation}
``At the band edge'' thus means the limit from above, and the reference is the free-carrier plateau. Section 6 treats a finite linewidth.

\section{From the Bloch equations to a wave function}

\paragraph{Lemma 1.} To first order in the field, absorption is governed by the pair wave functions at zero separation.

\paragraph{Proof.} Let $P_k$ be the interband polarization and $f_k$ the common electron and hole occupation for one spin. Write the field as $\mathcal E e^{-i\omega t}+\mathrm{c.c.}$ and let $F$ be the layer area. In the frame rotating at $\omega$, the mean-field semiconductor Bloch equations are
\begin{align}
i\hbar\dot P_k&=\Big(\frac{\hbar^2k^2}{2\mu}-E-\frac2F\sum_q V_{k-q}f_q-i\gamma\Big)P_k-(1-2f_k)\Delta_k,\nonumber\\
\hbar\dot f_k&=-2\,\mathrm{Im}(\Delta_kP_k^*),\qquad
\Delta_k=d\mathcal E+\frac1F\sum_qV_{k-q}P_q, \label{sbe}
\end{align}
with $V_q=2\pi e^2/(\varepsilon q)$. Starting from $P=f=0$, $P$ is of order $\mathcal E$. Hence $\dot f$ and $f$ are of order $\mathcal E^2$, and they change $P$ at order $\mathcal E^3$. Dropping them leaves, in the steady state,
\begin{equation}
\Big(\frac{\hbar^2k^2}{2\mu}-E-i\gamma\Big)P_k-\frac1F\sum_qV_{k-q}P_q=d\mathcal E. \label{linear}
\end{equation}

The mean-field form costs nothing at this order. To first order the state is $|0\rangle+\sum_k\psi_k e_k^\dagger h_{-k}^\dagger|0\rangle$, where $e_k^\dagger$ and $h_k^\dagger$ create an electron and a hole, and $P_k=\psi_k$. The attraction moves a pair from $q$ to $k$ with amplitude $-V_{k-q}/F$, while the light creates it with amplitude $-d\mathcal E$. The Schr\"odinger equation for $\psi_k$ is then (\ref{linear}), apart from the damping $\gamma$ added by hand.

A time integration of (\ref{sbe}) at $E=0$ and $\gamma=\mathrm{Ry}$, up to $t=16\hbar/\mathrm{Ry}$, tests the order counting. Doubling $d\mathcal E$ from $0.001$ to $0.002\,\mathrm{Ry}$ multiplies the deviation of $P/\mathcal E$ from its linear value by 3.996 and the largest population by 4.000.

Define $\psi(\mathbf r)=F^{-1}\sum_kP_ke^{i\mathbf k\cdot\mathbf r}$. The convolution in (\ref{linear}) becomes a product, and the constant on the right becomes a delta function:
\begin{equation}
(H-E-i\gamma)\psi=d\mathcal E\,\delta(\mathbf r),\qquad
H=-\frac{\hbar^2\nabla^2}{2\mu}-\frac{e^2}{\varepsilon r}. \label{source}
\end{equation}
Expand $\psi=\sum_\nu C_\nu\varphi_\nu$ in normalized eigenstates of $H$ with energies $E_\nu$. Projection on $\varphi_\nu$ gives $C_\nu=d\mathcal E\varphi_\nu^*(0)/(E_\nu-E-i\gamma)$. With two spins the polarization per area is $(2/F)\sum_kd^*P_k=2d^*\psi(0)$, so the sheet susceptibility is
\begin{equation}
\chi=2|d|^2\sum_\nu\frac{|\varphi_\nu(0)|^2}{E_\nu-E-i\gamma},\qquad
\mathrm{Im}\,\chi\to2\pi|d|^2\sum_\nu|\varphi_\nu(0)|^2\delta(E_\nu-E). \label{elliott}
\end{equation}
The absorbed power per area is the time average of field times $\dot{\mathcal P}$, where $\mathcal P$ is the polarization. This is $2\omega|\mathcal E|^2\mathrm{Im}\,\chi$. In a medium of refractive index $n_r$ the incident intensity is $n_rc|\mathcal E|^2/(2\pi)$. A weakly absorbing sheet at normal incidence therefore absorbs the fraction
\begin{equation}
A=\frac{4\pi\omega}{n_rc}\,\mathrm{Im}\,\chi. \label{fraction}
\end{equation}
At fixed $\omega$ the prefactor cancels from $S$. $\square$

\paragraph{Lemma 2 (free plateau).} Without attraction, $|\varphi_{\mathbf k}(0)|^2=1/F$, and
\begin{equation}
\sum_{\mathbf k}\frac1F\delta\Big(\frac{\hbar^2k^2}{2\mu}-E\Big)
=\frac1{4\pi}\int_0^\infty d(k^2)\,\delta\Big(\frac{\hbar^2k^2}{2\mu}-E\Big)=\frac{\mu}{2\pi\hbar^2}.
\end{equation}
Insertion in (\ref{elliott}) and (\ref{fraction}) gives
\begin{equation}
\mathrm{Im}\,\chi_0=\frac{|d|^2\mu}{\hbar^2},\qquad
A_0=\frac{4\pi\omega|d|^2\mu}{\hbar^2n_rc}. \label{plateau}
\end{equation}
Apart from the slow factor $\omega$, this is a step at $E=0$. $\square$

\section{The continuum wave and the proof}

\paragraph{Lemma 3 (normalization).} Let $R(r)$ be the wave of zero angular momentum with $R(0)=1$ and large-distance form $(C/\sqrt r)\sin(\cdots)$. Then $S=C_{\rm free}^2/C^2$ at equal $k=\sqrt{2\mu E}/\hbar$.

\paragraph{Proof.} States of nonzero angular momentum vanish at $r=0$ and drop out of (\ref{elliott}). Put the pair in a disc of large radius $L$ with $R(L)=0$, and set $\varphi=NR$. Since $\sin^2$ averages to $\tfrac12$,
\begin{equation}
1=2\pi N^2\int_0^LR^2r\,dr\simeq\pi N^2C^2L,\qquad N^2\simeq\frac1{\pi C^2L}.
\end{equation}
The phase at $L$ is $kL$ plus a Coulomb part that grows as $\ln L$. Successive allowed $k$ differ by $\pi/L$, with corrections that vanish relative to this as $L\to\infty$. The density of states in $k$ is thus $L/\pi$ with or without attraction. Only $N^2=|\varphi(0)|^2$ changes, in proportion to $1/C^2$. For the free wave $R=J_0(kr)$ we have $C_{\rm free}^2=2/(\pi k)$. The spectral weight per unit $k$ is then $k/(2\pi)$, as a count of plane waves requires. $\square$

\paragraph{Lemma 4 (solution).} With $\nu=1/(ka)=1/\sqrt x$, the regular solution of
\begin{equation}
rR''+R'+\Big(k^2r+\frac2a\Big)R=0 \label{radial}
\end{equation}
is
\begin{equation}
R=\frac{\cosh\pi\nu}{\pi}\int_0^1e^{ikr(2t-1)}w(t)\,dt,\qquad
w=t^{-1/2+i\nu}(1-t)^{-1/2-i\nu}. \label{integral}
\end{equation}

\paragraph{Proof.} Put $s=2t-1$, so that $1-s^2=4t(1-t)$. Inserting (\ref{integral}) in (\ref{radial}) produces the integrand
\begin{equation}
e^{ikrs}\Big[4k^2r\,t(1-t)+iks+\frac2a\Big]w. \label{integrand}
\end{equation}
Next, $t(1-t)w=t^{1/2+i\nu}(1-t)^{1/2-i\nu}$ has the derivative
\begin{equation}
w\big[(\tfrac12+i\nu)(1-t)-(\tfrac12-i\nu)t\big]=w\,(i\nu-s/2).
\end{equation}
Therefore
\begin{equation}
-2ik\frac{d}{dt}\big[e^{ikrs}t(1-t)w\big]
=e^{ikrs}\big[4k^2r\,t(1-t)+2k\nu+iks\big]w.
\end{equation}
Because $2k\nu=2/a$, this equals (\ref{integrand}). The integral of the total derivative vanishes, since $t(1-t)w$ is zero at both ends. At $r=0$ the integral is the beta function
\begin{equation}
\Gamma(\tfrac12+i\nu)\Gamma(\tfrac12-i\nu)=\frac{\pi}{\sin\pi(\frac12+i\nu)}=\frac{\pi}{\cosh\pi\nu}, \label{gamma}
\end{equation}
so $R(0)=1$. $\square$

\paragraph{Proof of the theorem.} For $r\to\infty$ at fixed $k$, deform the path in (\ref{integral}) into two vertical lines, up from $t=0$ and down to $t=1$. The factor $e^{2ikrt}$ decays along both, so the ends dominate. Near $t=0$ set $1-t\to1$:
\begin{equation}
e^{-ikr}\int_0^{i\infty}e^{2ikrt}t^{-1/2+i\nu}dt
=e^{-ikr}\,\Gamma(\tfrac12+i\nu)\,(-2ikr)^{-1/2-i\nu}.
\end{equation}
Since $-i=e^{-i\pi/2}$, the factor $(-i)^{-i\nu}$ equals $e^{-\pi\nu/2}$. The modulus of the end contribution is therefore $|\Gamma(\tfrac12+i\nu)|e^{-\pi\nu/2}/\sqrt{2kr}$. The substitution $t\to1-t$ shows that the other end gives the complex conjugate. The two add to a real oscillation of twice this modulus, so with (\ref{gamma})
\begin{equation}
C^2=\frac{\cosh^2\pi\nu}{\pi^2}\cdot4\cdot\frac{\pi}{\cosh\pi\nu}\cdot\frac{e^{-\pi\nu}}{2k}
=\frac2{\pi k}\,e^{-\pi\nu}\cosh\pi\nu.
\end{equation}
Lemma 3 now gives
\begin{equation}
S=\frac{e^{\pi\nu}}{\cosh\pi\nu}=\frac2{1+e^{-2\pi\nu}}=1+\tanh\frac{\pi}{\sqrt x}.
\end{equation}
As $x\to0^+$, $\nu\to\infty$ and $S\to2$. $\square$

\paragraph{Remark (two limits).} Near the edge $S\simeq2-2e^{-2\pi/\sqrt x}$. The correction is smaller than any power of $x$, so the enhanced absorption starts flat. Far above the edge $S\simeq1+\pi/\sqrt x$, and the excess decays slowly. Numerical integration of (\ref{radial}) at $x=0.05,0.3,1,5,20$ differs from (\ref{theorem}) by at most $1.5\times10^{-7}$.

\section{Why the number is two}

The edge value also follows without the general solution. At $k=0$ the regular wave is $R=J_0(u)$ with $u=\sqrt{8r/a}$. Indeed $r\,d/dr=(u/2)\,d/du$, so
\begin{equation}
\Big(r\frac{d}{dr}\Big)^2R=\frac{u^2}{4}\Big(J_0''+\frac{J_0'}u\Big)=-\frac{u^2}{4}J_0=-\frac{2r}{a}R,
\end{equation}
which is $r$ times (\ref{radial}) at $k=0$.

For small but nonzero $k$ the local wave number at $r\gg a$ is $K=\sqrt{k^2+2/(ar)}$. It changes slowly, because
\begin{equation}
\frac{|K'|}{K^2}=\frac{1}{ar^2K^3}\le\sqrt{\frac{a}{8r}}\ll1.
\end{equation}
The function $\sqrt r\,R$ then obeys a one-dimensional wave equation whose amplitude varies as $K^{-1/2}$. Hence $rK\times(\text{amplitude of }R)^2$ is conserved out to infinity. In the region $a\ll r\ll1/(k^2a)$, where $k$ does not yet matter, $rK=\sqrt{2r/a}=u/2$ and the squared amplitude of $J_0(u)$ is $2/(\pi u)$. The conserved value is
\begin{equation}
\frac u2\cdot\frac2{\pi u}=\frac1\pi,\qquad\text{against}\qquad kr\cdot\frac2{\pi kr}=\frac2\pi
\end{equation}
for a free wave. Both waves have $R(0)=1$, so the attracted wave needs half the outgoing intensity for the same density at contact. Normalized alike at infinity, it has twice the contact density. Direct integration at $E=0$, using this conserved quantity, gives 2.0000.

\section{Below the edge, and finite linewidth}

\paragraph{Lemma 5 (exciton lines).} For $n=0,1,2,\dots$,
\begin{equation}
E_n=-\frac{\mathrm{Ry}}{(n+\frac12)^2},\qquad |\varphi_n(0)|^2=\frac1{\pi a^2(n+\frac12)^3}. \label{lines}
\end{equation}

\paragraph{Proof.} Put $k^2=-\kappa^2$, $R=e^{-\kappa r}G(z)$ and $z=2\kappa r$ in (\ref{radial}). The terms in $\kappa^2r$ cancel, and division by $2\kappa$ leaves
\begin{equation}
zG''+(1-z)G'+\Big(\frac1{\kappa a}-\frac12\Big)G=0.
\end{equation}
A regular solution that is not a polynomial grows as $e^z$ and cannot be normalized. The bracket must therefore be an integer $n\ge0$, and $G$ is the Laguerre polynomial $L_n$ with $L_n(0)=1$. This fixes $\kappa=1/[(n+\frac12)a]$ and $E_n$. The recurrence $zL_n=(2n+1)L_n-(n+1)L_{n+1}-nL_{n-1}$ and orthonormality under $e^{-z}$ give $\int_0^\infty e^{-z}zL_n^2dz=2n+1$. The norm condition $1=2\pi|\varphi_n(0)|^2(2n+1)/(4\kappa^2)$ then yields (\ref{lines}). $\square$

By (\ref{elliott}) and (\ref{plateau}), the area of line $n$ in units of the plateau is $(2\pi\hbar^2/\mu)|\varphi_n(0)|^2=4\,\mathrm{Ry}/(n+\frac12)^3$. For $n\ge1$ assign to it the interval from $-\mathrm{Ry}/n^2$ to $-\mathrm{Ry}/(n+1)^2$. The average absorption there is
\begin{equation}
\frac{4}{(n+\frac12)^3}\,\frac{n^2(n+1)^2}{2n+1}
=2\Big[1-\frac1{4(n+\frac12)^2}\Big]^2\to2.
\end{equation}
It is 1.580 for $n=1$ and 1.999 for $n=30$. The doubled continuum continues the averaged line series, with no step at $E=0$.

Now let $\gamma$ be finite and $E=0$. With $E'=\gamma\tan\theta$, the continuum supplies
\begin{equation}
\frac1\pi\int_0^\infty\frac{\gamma\,S(E'/\mathrm{Ry})}{E'^2+\gamma^2}dE'
=\frac1\pi\int_0^{\pi/2}S\Big(\frac{\gamma\tan\theta}{\mathrm{Ry}}\Big)d\theta\to1
\end{equation}
as $\gamma\to0$. At a depth $|E'|\ll\mathrm{Ry}$ below the edge the line spacing is about $2|E'|^{3/2}/\mathrm{Ry}^{1/2}$. This is far less than the larger of $|E'|$ and $\gamma$, the scale on which the Lorentzian varies. These lines therefore act as a continuum of height 2 and also supply 1 as $\gamma\to0$. The lines at depths of order $\mathrm{Ry}$ add a term of order $\gamma$. The total is 2. At $\gamma=0.01\,\mathrm{Ry}$ the two parts are 1.0005 (lines) and 0.9997 (continuum).

The free step, broadened in the same way, has the value $\frac12$ at $E=0$. Dividing two broadened spectra at that point would give nearly 4. The factor two refers to the free plateau.

Solving (\ref{linear}) in momentum space at $\gamma=0.5\,\mathrm{Ry}$ tests the sum over lines and continuum at three energies. At the edge it gives 2.0056 plateaus, and so does the sum over lines and continuum. At $E=-4\,\mathrm{Ry}$, on the lowest line, both give 20.4635.

\section{Numbers for a GaAs-type well}

Take rough values for a GaAs quantum well: electron mass 0.067 and in-plane hole mass 0.15 (in free electron masses), $\varepsilon=13$, $n_r=3.6$, pair edge 1.55 eV (799.9 nm) and dipole $|d|=e\ell$ with $\ell=0.45$ nm. The reduced mass is $0.067\times0.15/0.217=0.0463$. Equation (\ref{units}) gives $a=14.85$ nm and $\mathrm{Ry}=3.729$ meV. The ideal exciton binding is $4\,\mathrm{Ry}=14.9$ meV.

With $\hbar^2/\mu=2a^2\mathrm{Ry}$, $e^2=2\varepsilon a\,\mathrm{Ry}$ and $\omega=2\pi c/\lambda$, (\ref{plateau}) becomes
\begin{equation}
A_0=\frac{8\pi^2\varepsilon\ell^2}{n_ra\lambda}
=\frac{8\pi^2\times13\times0.45^2}{3.6\times14.85\times799.9}=0.486\,\%.
\end{equation}
The ideal layer absorbs twice this at the edge, 0.97\,\%. At 20 meV above it, $x=20/3.729=5.36$ and $S=2/(1+e^{-2.71})=1.88$. At 5 meV $S=1.99$, and at 100 meV it is still 1.54.

\paragraph{Comparison with real wells.} An absorption of order one percent per well is the right size for GaAs. The ideal binding is too large: wells about 10 nm wide have roughly 10 meV. Zero thickness is one assumption that clearly fails. Averaging the attraction over hard-wall ground-state densities, with all other parameters held fixed, lowers the edge value of $S$ from 2 to about 1.5 for a 5 nm well and 1.4 for a 10 nm well. The averaging softens the attraction at short distance, where the contact density is built up. The factor two is thus an ideal limit; for the 10 nm model well, with only the lowest subband of each carrier, the edge enhancement is about 40\,\%. Mixing with higher subbands is not negligible. The light also creates pairs with electron and hole both in subband $n=2,3,\dots$, and the attraction couples these to the lowest pair; higher electron subbands with the hole left in its lowest subband add almost nothing. In the 10 nm hard-wall model, with a hole mass of 0.35 along the growth direction, the edge value of $S$ rises from 1.39 to about 1.55 with two subbands per carrier and to about 1.7 with seven, where it is still slowly growing. This happens although the next electron subband lies 168 meV higher and the $n=2$ pair about 200 meV higher. Barriers of 200 to 250 meV reduce the electron spacing to about 90 meV. Hole subbands and the light-hole edge lie closer, roughly 30 meV away for a 10 nm well with hard walls (heavy- and light-hole masses of about 0.35 and 0.09 along the growth direction). Finite barriers bring the light-hole edge closer still, to about 15 meV for a barrier of 150 meV. The values of $S$ quoted above the edge therefore describe one pair of subbands in the ideal layer, not the total absorption of a real well. Finite width lowers them too: with the averaged attraction of the 10 nm model well, $S$ is about 1.26 at 20 meV and 1.10 at 100 meV. Valence-band mixing, dielectric mismatch and dynamic screening are not included.

\paragraph{Linewidth.} In the ideal layer, half widths of 1 and 5 meV give edge values of 2.01 and 2.10 plateaus. The increase comes from the lines, whose share rises to 1.13 at 5 meV. At 1 meV the spectrum still has a minimum below the edge, 0.64 plateaus at $E=-5$ meV, and rises to a maximum of about 2.2 near $E=-1.5$ meV. This rise comes mainly from the excited exciton lines and is not a separate continuum step. At 5 meV no visible minimum is left. Reading $S$ from the height above the edge requires independent knowledge of $A_0$.

\paragraph{Carriers already present.} Static linear screening replaces $V_q$ by $2\pi e^2/[\varepsilon(q+q_s)]$, whose attraction falls as $r^{-3}$ at large $r$. This changes the edge limit itself. Outside the attraction the zero-energy wave is $\alpha+\beta\ln r$. Matching it to $BJ_0(kr)+DY_0(kr)$, with $Y_0\simeq(2/\pi)\ln(kr)+\text{const}$, gives $D=\pi\beta/2$ and $B\simeq-\beta\ln k$. Hence $S=1/(B^2+D^2)$ falls to zero as $1/(\beta\ln k)^2$ unless $\beta$ happens to vanish. The limits $x\to0$ and $q_s\to0$ do not commute, and the theorem requires the unscreened tail.

The approach to zero need not be monotonic. In the example below, with $r$ in units of $a$, $\alpha$ and $\beta$ have opposite signs, so $B$ vanishes at an extremely small energy, near $10^{-11}$ meV, and $S$ rises again before its final fall. That fall lies far below any real linewidth. For $10^{10}\ \mathrm{cm^{-2}}$ unbound pairs at 77 K, with bound excitons not counted, the screening length $1/q_s$ is 48.6 nm. The screened $S$ is 2.01 at 1 meV above the edge, slightly above the bare 2.00, and 1.71 at 0.01 meV. Screening therefore does not lower $S$ at every energy. The value at 0.01 meV depends strongly and non-monotonically on $q_s$: it is 1.87 for a $q_s$ 20\,\% larger or smaller and 3.1 for twice $q_s$, while the value at 1 meV stays between 1.96 and 2.02. State blocking, left out of these two values, reduces the factor $1-f_e-f_h$ in the light-induced source to $1-0.052-0.024=0.92$ at $k=0$. Blocking also weakens the attraction term in (\ref{sbe}), and its full effect on $S$ was not computed. At this density and temperature, within the linear, zero-thickness model, screening alone leaves the doubling at 1 meV almost unchanged, although it removes the strict edge limit. The model is only a rough guide here: on average fewer than one electron lies within a distance $1/q_s$ of a given point, whereas linear screening assumes many. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
TESTS (energies in Ry, absorption in free plateaus)
edge enhancement, radial integration: 2.0000
largest deviation of S above edge: 1.5e-07
Bloch equation in k space, gamma = 0.5 Ry:
 E=-4.0: Bloch 20.4635, states 20.4635, 250->500 pts -2.3e-06
 E= 0.0: Bloch 2.0056, states 2.0056, 250->500 pts -1.3e-07
 E= 2.0: Bloch 1.9932, states 1.9932, 250->500 pts -1.4e-07
two lowest levels, k space: -4.0000, -0.4444 Ry
field doubled: deviation from linear x 3.996
field doubled: population x 4.000
line n=1 weight/interval: 1.5802
line n=5 weight/interval: 1.9671
line n=30 weight/interval: 1.9989
edge, gamma=0.01 Ry: lines 1.0005, continuum 0.9997
box count / plateau formula: 0.9995
EXAMPLE, rough values of a GaAs-type well
electron mass 0.067, hole mass 0.15 (free masses)
reduced mass: 0.0463 free masses
eps 13.0, index 3.6, dipole length 0.45 nm
pair edge: 1.55 eV = 799.9 nm
length a: 14.85 nm
Ry: 3.729 meV
ideal 2D exciton binding: 14.91 meV
free absorbed fraction A0: 0.486 %
edge absorbed fraction: 0.972 %
S at 1 meV above edge: 2.0000
S at 5 meV above edge: 1.9912
S at 20 meV above edge: 1.8756
S at 100 meV above edge: 1.5417
NEGLECTED EFFECTS
edge S, well 5 nm wide: 1.495
edge S, well 10 nm wide: 1.390
edge, half width 1 meV: 2.0076 (lines 1.0146)
edge, half width 5 meV: 2.0993 (lines 1.1321)
free value at edge with any width: 0.5
pairs: 1e+10 cm^-2 at 77 K
screening length: 48.6 nm
blocking at k=0: electrons 0.0524, holes 0.0238
screened S at 1 meV: 2.013
screened S at 0.01 meV: 1.713
next electron subband, 10 nm hard walls: 168 meV
\end{verbatim}
